# Odd and even diffraction satellites of 180° ferroelectric stripe domains

Suppose a diffraction pattern from a ferroelectric film with 180° stripes shows a weak second-order satellite, and a domain model is to be fitted to it. One must decide whether to keep the up and down widths equal, which halves the number of harmonics, or to free the width ratio and read a net polarization from the fit. The decision rests on which orders each pattern can produce, and on what else can put intensity into an even order.

## Entry 1: equal stripes

Let the polarization point along \(z\), normal to the film, and vary along \(x\) with period \(\Lambda\). The walls are sharp for now. I use

\[
P(x)=\sum_n P_n e^{iq_nx},\qquad q_n=\frac{2\pi n}{\Lambda},\qquad
P_n=\frac1\Lambda\int_0^\Lambda P(x)e^{-iq_nx}\,dx .
\]

Take \(P=+P_0\) for \(0<x<\Lambda/2\) and \(P=-P_0\) for \(\Lambda/2<x<\Lambda\). The symbol \(P_0\) is the magnitude inside a domain; the mean over a period is written \(\bar P\). For \(n\neq0\),

\[
P_n=\frac{P_0}{iq_n\Lambda}\Big[\big(1-e^{-iq_n\Lambda/2}\big)-\big(e^{-iq_n\Lambda/2}-e^{-iq_n\Lambda}\big)\Big].
\]

Since \(q_n\Lambda=2\pi n\), the last exponential is 1 and the middle ones are \((-1)^n\). The bracket is \(2-2(-1)^n\), so

\[
P_n=\frac{P_0}{i\pi n}\big[1-(-1)^n\big].
\]

This is \(2P_0/(i\pi n)\) for odd \(n\) and zero for even \(n\). The mean is also zero.

Check at the middle of an up stripe. Pairing \(n\) with \(-n\) gives \(P(x)=(4P_0/\pi)\sum_{n=1,3,\dots}\sin(q_nx)/n\). At \(x=\Lambda/4\) the sum is \(1-\tfrac13+\tfrac15-\dots=\pi/4\), and \(P=P_0\), as it must be.

## Entry 2: is the square shape needed?

Split the Fourier integral at \(\Lambda/2\) and put \(x\to x+\Lambda/2\) in the second half. The exponential gains \(e^{-i\pi n}=(-1)^n\):

\[
P_n=\frac1\Lambda\int_0^{\Lambda/2}\big[P(x)+(-1)^nP(x+\Lambda/2)\big]e^{-iq_nx}\,dx .
\]

If \(P(x+\Lambda/2)=-P(x)\), the bracket vanishes for every even \(n\). Conversely, if all even \(P_n\) vanish, shifting the series by \(\Lambda/2\) multiplies each remaining term by \(-1\), so the profile changes sign (apart from the values assigned at jumps). The absence of even orders is therefore equivalent to sign reversal after half a period. Square profiles are one case; a sinusoid, or equal stripes with identical smooth walls, are others.

A quantity even in \(P\), such as \(P^2\), does the opposite. It repeats after \(\Lambda/2\), so the same formula with a plus sign leaves only even orders. This will matter in Entry 5.

## Entry 3: unequal stripes

Let the up stripe have width \(w=f\Lambda\), with \(0<f<1\), and let it start at \(x=0\). The mean is \(\bar P=fP_0-(1-f)P_0=(2f-1)P_0\). For \(n\ne0\),

\[
P_n=\frac{P_0}{iq_n\Lambda}\Big[(1-e^{-iq_nw})-(e^{-iq_nw}-1)\Big]
=\frac{2P_0}{2\pi i n}\big(1-e^{-2\pi inf}\big).
\]

With \(1-e^{-2i\theta}=2i\,e^{-i\theta}\sin\theta\) and \(\theta=\pi nf\),

\[
P_n=\frac{2P_0}{\pi n}\sin(\pi nf)\,e^{-i\pi nf},\qquad
|P_n|=\frac{2P_0|\sin(\pi nf)|}{\pi|n|}.
\]

At \(f=1/2\) the sine is zero for even \(n\) and \(\pm1\) for odd \(n\), which recovers Entry 1.

Now write \(f=\tfrac12+\delta\). For even \(n\), \(\sin(\pi n/2+\pi n\delta)=(-1)^{n/2}\sin(\pi n\delta)\), so

\[
|P_n|=\frac{2P_0|\sin(\pi n\delta)|}{\pi|n|}\qquad(n\text{ even}).
\]

The second order is present for every \(f\neq\tfrac12\), because \(2f\) is an integer in \(0<f<1\) only at \(f=\tfrac12\). Higher even orders need more care: any order with integer \(nf\) is absent. At \(f=3/4\) the second harmonic is \(0.318P_0\), while the fourth is zero. Odd orders can vanish too: at \(f=2/3\) the third is missing. So unequal widths restore even orders, but not necessarily all of them.

**Small imbalance.** When \(\pi n|\delta|\ll1\), even harmonics approach \(2P_0|\delta|\), independent of \(n\) and equal to \(|\bar P|\). The reason is simple. Relative to equal stripes, a slab of width \(|\delta|\Lambda\) has been reversed, changing the polarization there by \(2P_0\). A thin slab contributes equally to all orders whose wavelength is much longer than its width.

**Numbers.** Take \(P_0=75\ \mu\mathrm{C/cm^2}\) and a period of 24 cells of 0.39 nm, so \(\Lambda=9.36\) nm. Compare 12:12 with 14:10 cells at fixed period and \(P_0\). The unequal widths are 5.46 and 3.90 nm, \(f=14/24=0.5833\), \(\delta=1/12\), and

\[
\bar P=\left(2\cdot\tfrac{14}{24}-1\right)75=12.5\ \mu\mathrm{C/cm^2}.
\]

The first two magnitudes are

\[
|P_1|=\frac{150}{\pi}\sin105^\circ=46.1,\qquad
|P_2|=\frac{75}{\pi}|\sin210^\circ|=11.9\ \mu\mathrm{C/cm^2}.
\]

For equal widths they are 47.7 and 0. The second harmonic is close to its small-imbalance value of 12.5; the fourth and sixth, 10.3 and 8.0, fall further below it as \(n\delta\) grows. The fifth drops from 9.5 to 2.5 because \(5f=2.92\) lies near an integer.

## Entry 4: reading the imbalance from two orders

Divide the second harmonic by the first and use \(\sin2\pi f=2\sin\pi f\cos\pi f\):

\[
\left|\frac{P_2}{P_1}\right|^2=\left|\frac{\sin2\pi f}{2\sin\pi f}\right|^2=\cos^2(\pi f).
\]

With \(m=\bar P/P_0=2f-1\), one has \(\pi f=\pi/2+\pi m/2\), and the ratio becomes \(\sin^2(\pi m/2)\). It tends to \((\pi m/2)^2\) near equal widths, and to 1 when one stripe becomes very narrow. Exchanging up and down sends \(m\to-m\) and leaves it unchanged, so the ratio gives the size of the net polarization but not its sign.

For 14:10 it is \(\cos^2105^\circ=0.0670\). This is a ratio of squared polarization harmonics. Diffraction measures atomic positions, so the step to satellite intensity needs its own derivation.

## Entry 5: diffraction from two kinds of cell

Assume single (kinematic) scattering and a common, undistorted lattice of cells. Let a period contain \(N\) cells of width \(a\), at \(x=ma\), where \(m=0,\dots,N-1\) is now a cell index. The first \(M\) cells are up, \(s_m=+1\), and the others down, \(s_m=-1\). Near the \((00L)\) reflection the satellites have in-plane wavevector \(q_n\) and out-of-plane wavevector \(Q=2\pi L/c\), where \(c\) is the cell height.

If \(F_+\) and \(F_-\) are the structure factors of the two cells at this wavevector, define

\[
A=\frac{F_++F_-}{2},\qquad B=\frac{F_+-F_-}{2},\qquad F_m=A+Bs_m .
\]

This is an identity for two values of \(s_m\); no expansion in the ionic displacements has been made. The amplitude per cell is

\[
G_n=\frac1N\sum_{m=0}^{N-1}(A+Bs_m)e^{-2\pi inm/N}.
\]

The sum multiplying \(A\) is zero unless \(n\) is a multiple of \(N\), where it feeds a Bragg peak of the cell lattice. Elsewhere \(G_n=BS_n\). To find \(S_n\), write \(s_m=2h_m-1\), with \(h_m=1\) in up cells and 0 in down cells. The constant again drops out, and a geometric sum remains:

\[
S_n=\frac2N\sum_{m=0}^{M-1}e^{-2\pi inm/N}
=\frac2N\,\frac{1-e^{-2\pi inM/N}}{1-e^{-2\pi in/N}},
\]

\[
|S_n|=\frac2N\left|\frac{\sin(\pi nM/N)}{\sin(\pi n/N)}\right|.
\]

For \(N\to\infty\) at fixed \(f=M/N\) and \(n\), \(N\sin(\pi n/N)\to\pi n\), which returns \(|P_n|/P_0\). Equal widths require even \(N\); then \(\sin(\pi n/2)=0\) for even \(n\), and the even satellites vanish even if the displacements are large.

The ratio from Entry 4 becomes \(|S_2/S_1|^2=\cos^2(\pi f)/\cos^2(\pi/N)\), or 0.0681 for our 14:10 pattern. The factor \(B\) also changes slightly with \(q_n\), because atoms within a cell have different \(x\).

To see by how much, I use a simple PbTiO₃ cell with \(c=0.415\) nm and displacements of 0.045 nm for Pb and 0.030 nm for Ti relative to a fixed oxygen frame, reversed in down domains. Atomic numbers serve as scattering weights. A sum over all atoms at \(L=1\) gives an intensity ratio \(I_2/I_1=0.0691\). The lattice and the cell structure thus change the continuous result by about 3% of its value.

## Entry 6: smooth walls, where the even orders return

Replace each jump by a profile \(\tanh(x/\xi)\). It is a sharp sign function convolved with \(k(x)=\mathrm{sech}^2(x/\xi)/(2\xi)\), which has unit area: the derivative of the convolved step is \(2k\), and that is the derivative of \(\tanh(x/\xi)\). Convolving the whole stripe pattern multiplies \(P_n\) by the transform of \(k\). With \(t=x/\xi\) and \(\kappa=q_n\xi\),

\[
D_n=\frac12J(\kappa),\qquad J(\kappa)=\int_{-\infty}^{\infty}\mathrm{sech}^2t\;e^{-i\kappa t}\,dt .
\]

Close the contour along \(t+i\pi\). There \(\mathrm{sech}^2\) is unchanged and the exponential is multiplied by \(e^{\pi\kappa}\); the distant ends contribute nothing. Near the enclosed pole at \(i\pi/2\), \(\mathrm{sech}^2t\simeq-1/(t-i\pi/2)^2\), so the residue is minus the derivative of \(e^{-i\kappa t}\), namely \(i\kappa e^{\pi\kappa/2}\). Hence

\[
(1-e^{\pi\kappa})J=2\pi i\,(i\kappa e^{\pi\kappa/2}),\qquad
D_n=\frac{\pi q_n\xi/2}{\sinh(\pi q_n\xi/2)} .
\]

As \(\xi\to0\), \(D_n\to1\). For \(\xi=0.30\) nm, \(D_1=0.984\) and \(D_2=0.936\). Multiplication cannot create a missing harmonic, so equal stripes with these walls still have no even polarization harmonics.

The scattering is different. An ion whose full displacement is \(u\) contributes a factor

\[
e^{-iQus(x)}=\cos[Qus(x)]-i\sin[Qus(x)] .
\]

With sharp walls \(s=\pm1\), and the cosine is constant. Inside a smooth wall \(s\) passes through zero and the cosine varies. It is even in \(s\), so by Entry 2 it has period \(\Lambda/2\) and produces even satellites from equal stripes.

Their size follows from small \(Qu\). The varying part of the cosine is \(\tfrac12Q^2u^2(1-s^2)=\tfrac12Q^2u^2\,\mathrm{sech}^2(x/\xi)\) near a wall. Each wall has area \(2\xi\) under the \(\mathrm{sech}^2\). There are two walls per period, and at \(n=2\) they add in phase. If \(q_2\xi\) is also small, the second-order amplitude is

\[
\frac1\Lambda\cdot2\cdot2\xi\cdot\frac{Q^2u^2}{2}=\frac{2\xi Q^2u^2}{\Lambda}.
\]

The first-order amplitude from the sine is \(2Qu/\pi\). Their ratio, squared, is

\[
\frac{I_2}{I_1}\simeq\left(\frac{\pi\xi Qu}{\Lambda}\right)^2 .
\]

Keeping only Pb, \(Qu=2\pi(0.045/0.415)=0.68\) at \(L=1\), and the estimate is 0.0047. The sum over all atoms, with equal stripes and walls centred on Pb planes, gives 0.0055. At \(L=2\) the estimate grows fourfold to 0.019. The sum over all atoms gives 0.020, but the sum over Pb alone gives 0.023, so part of this agreement is accidental. At \(L=3\), \(Qu=2.04\) is no longer small, and the estimate of 0.042 fails: the sum over Pb alone gives 0.081, and including the other atoms raises it to 0.117.

This settles how far Entry 4 can be trusted. For 14:10 stripes with smooth walls, the atomic sum gives \(I_2/I_1=0.066\), 0.079 and 0.162 at \(L=1,2,3\). Inserting these in \(I_2/I_1=\cos^2\pi f\) and choosing the majority branch gives \(f=0.582\), 0.590 and 0.632; the true value is 0.583. The last would imply a mean polarization of \((2\times0.632-1)75=19.8\ \mu\mathrm{C/cm^2}\) instead of 12.5. Worse, the equal stripes at \(L=3\), with a ratio of 0.117, would be assigned \(f\simeq0.61\).

The close agreement at \(L=1\) should not be taken as the accuracy of the rule. Smooth walls multiply the ratio of squared polarization harmonics by \((D_2/D_1)^2=0.906\), taking it from 0.067 to 0.061. The cosine term then adds intensity. Measured from the middle of the up stripe, \(s\) is even in \(x\), so \(\cos(Qus)\) and \(\sin(Qus)\) both have real harmonics; the factor \(-i\) puts them in quadrature, and for one kind of ion their intensities add. The walls at \(\pm f\Lambda/2\) give the second-order cosine amplitude a factor \(\cos2\pi f\), while the first-order sine amplitude is \((2Qu/\pi)\sin\pi f\). With the Pb estimate above, the addition is \(0.0047\cos^2210^\circ/\sin^2105^\circ\simeq0.004\). The total of about 0.065 is near the atomic sum, 0.066. Damping and the cosine term partly cancel for these parameters, and other parameters need not give the same agreement.

## Entry 7: irregular walls and strain

Stripes can be equal on average without being equal one by one. Return to sharp walls and the polarization signal, and take \(N_p\) coherent periods, closed periodically, of length \(N_p\Lambda\). Integrating by parts turns the Fourier integral into a sum over walls at \(x_j\), with jumps \(\Delta P_j=\pm2P_0\):

\[
p(q)=\frac{1}{iqN_p\Lambda}\sum_{j=1}^{2N_p}\Delta P_j\,e^{-iqx_j}.
\]

Shift each wall independently by a Gaussian displacement of standard deviation \(\sigma\), small enough that walls do not cross. The mean of each phase factor is multiplied by \(e^{-q^2\sigma^2/2}\), and its variance is \(1-e^{-q^2\sigma^2}\). Independent variances add, with \((\Delta P_j)^2=4P_0^2\), so

\[
\langle|p(q_n)|^2\rangle=|P_n|^2e^{-q_n^2\sigma^2}
+\frac{2N_p\,4P_0^2\,(1-e^{-q_n^2\sigma^2})}{q_n^2N_p^2\Lambda^2}.
\]

Using \(q_n\Lambda=2\pi n\), the second term is \(2P_0^2(1-e^{-q_n^2\sigma^2})/(\pi^2n^2N_p)\). It vanishes for \(\sigma\to0\), and for \(N_p\to\infty\) at fixed \(\sigma\). It is diffuse intensity, present at even orders although the averaged amplitude there is zero.

For \(\sigma=0.39\) nm, one cell, and \(N_p=50\), equal stripes have a second-order intensity of \(6.4\times10^{-4}\) relative to the first, evaluated at the satellite positions. At those exact positions this is about a hundredth of the 14:10 signal, and fewer coherent periods would raise it. Intensity integrated over a satellite behaves differently. The diffuse part is spread over all \(q\), and the number of allowed \(q\) in a fixed window grows as \(N_p\), which cancels the factor \(1/N_p\). For a window reaching a tenth of the satellite spacing to either side, the equal-stripe ratio is about 0.007, a tenth of the 14:10 signal. A fit to integrated intensities should therefore subtract the diffuse background or model it.

Strain can also differ inside a wall. A 1% excess in-plane strain at the wall centre, with the period held fixed, changes the equal-stripe ratio at \(L=1\) from 0.0055 to 0.0053. That small effect was computed near \((00L)\) and does not carry over to reflections with a large in-plane wavevector, where the same displacements produce larger phases. Nor does it cover out-of-plane strain at the walls. For equal stripes such strain repeats every half period, so it can feed even orders, and its displacements can build up through the film thickness.

## Entry 8: the model beside a real film

The lattice lengths, polarization and displacements are rough typical values for PbTiO₃, and stripe periods of several nanometres are a realistic scale for its very thin films. The 14:10 division and the wall length are chosen, not computed from an equilibrium energy. Real films break the two-level assumption: in this model, with walls centred on Pb planes, that alone moves \(I_2/I_1\) for equal stripes from zero to 0.006 at \(L=1\) and to 0.12 at \(L=3\). Because \(\xi\) is shorter than a cell, the values depend on the wall site: walls centred on Ti planes give 0.005 and 0.09. For Pb-centred walls the ratios stay near 0.003 and 0.09 even as \(\xi\to0\), since the Pb ion on the wall plane is undisplaced. Out-of-plane strain at the walls, any vertical shift of the oxygen frame between up and down domains, polarization rotation near the surfaces, thermal motion, the angular fall-off of atomic scattering and multiple scattering are left out, so these ratios are not predictions of measured intensities. Replacing atomic numbers by tabulated X-ray form factors alone lowers the \(L=3\) ratios from 0.117 and 0.162 to about 0.105 and 0.152, and moves those at \(L=1\) and 2 by less than 0.001.

For the fit that opened this notebook, a second-order satellite is not by itself evidence of unequal widths. Within this model, with \(\xi=0.30\) nm and an oxygen frame common to both domains, \(L=1\) is the best of the three reflections for testing the width ratio: the 14:10 signal there is about twelve times the equal-stripe wall contribution. Wider walls reduce that margin, to about four at \(\xi=0.6\) nm. A shift of the oxygen frame between domains changes it strongly. Suppose every atom is moved along \(z\) by an extra \(d\,s(x)\), with \(d>0\) along the cation displacements. The margin is then about 4 at \(d=+0.03\) nm, about 50 at \(d=-0.02\) nm, and several hundred at \(d=-0.03\) nm, where the wall contribution at \(L=1\) nearly cancels. A model fitted at higher \(L\) should include the wall profile. If \(I_2/I_1\) at \(L=1\) is only about 0.005, this model cannot distinguish a small imbalance from smooth walls using that ratio alone. The numerical output below lists the remaining harmonics and ratios.

## Computed values

```
Rough PbTiO3 inputs and chosen geometry
in-plane cell = 0.390 nm; out-of-plane cell = 0.415 nm
P0 = 75.0 uC/cm2; period = 24 cells = 9.36 nm
Pb shift = 0.045 nm; Ti shift = 0.030 nm
equal widths = 4.68 and 4.68 nm
unequal widths = 5.46 and 3.90 nm
unequal up fraction f = 0.58333 (dimensionless)
unequal mean polarization = 12.50 uC/cm2
first satellite q1 = 0.6713 1/nm
Sharp continuous stripes: harmonic magnitudes in uC/cm2
n=1: equal 47.746; unequal 46.120
n=2: equal 0.000; unequal 11.937
n=3: equal 15.915; unequal 11.254
n=4: equal 0.000; unequal 10.337
n=5: equal 9.549; unequal 2.472
n=6: equal 0.000; unequal 7.958
unequal I2/I1, continuous polarization = 0.06699
unequal I2/I1, cell-sampled polarization = 0.06815
unequal I2/I1, all atoms, sharp walls, L=1 = 0.06913
Exceptions: harmonic magnitudes divided by P0
f=3/4: n=2 0.31831; n=4 0.00000
f=2/3: n=2 0.27566; n=3 0.00000
Smooth walls: xi = 0.30 nm
wall damping: D1 = 0.98351; D2 = 0.93628
All-atom I2/I1 with smooth walls (dimensionless)
L=1: equal 0.00552; unequal 0.06559
L=2: equal 0.01966; unequal 0.07855
L=3: equal 0.11732; unequal 0.16244
Majority fraction inferred by the simple rule, unequal stripes
L=1: inferred f = 0.58244
L=2: inferred f = 0.59042
L=3: inferred f = 0.63204
wall-centre excess strain = 1.0 percent
equal I2/I1 at L=1 with this strain = 0.00527
wall jitter = 0.39 nm; coherent periods = 50
equal polarization I2/I1 from jitter = 6.415e-04
```
